# The Hirsch–Fye Dyson equation and the spin-flip ratio

## Conventions and statement

**The model.** A dot orbital $d_\sigma=c_{0\sigma}$, with spin $\sigma=\pm1$ and occupation $n_\sigma$, couples to finitely many noninteracting bath orbitals. Energies are measured from the chemical potential, and $\beta=1/k_BT$. The Hamiltonian is $H=H_0+H_1$, with $H_0=h_\uparrow+h_\downarrow$ and

$$h_\sigma=\sum_{a,b}c^\dagger_{a\sigma}K_{ab}c_{b\sigma},\qquad H_1=U\left[n_\uparrow n_\downarrow-\tfrac12(n_\uparrow+n_\downarrow)\right].$$

Here $U>0$ and $K$ is real and symmetric. For a dot level $\varepsilon_d$, the element $K_{00}=\varepsilon_d+U/2$ compensates the linear term in $H_1$.

**The decoupling.** Put $\beta=L\Delta\tau$ with $L\ge2$, and replace $e^{-\beta H}$ by $(e^{-\Delta\tau H_0}e^{-\Delta\tau H_1})^L$. On each slice,

$$e^{-\Delta\tau H_1}=\frac12\sum_{s=\pm1}e^{\lambda s(n_\uparrow-n_\downarrow)},\qquad \cosh\lambda=e^{\Delta\tau U/2}.$$

Both sides equal 1 on the empty and doubly occupied dot, and $e^{\Delta\tau U/2}$ on the singly occupied dot. The discretised partition function becomes $Z=2^{-L}\sum_{\{s\}}W_\uparrow W_\downarrow$. With the spin index dropped,

$$W=\operatorname{Tr}(\hat B_L\cdots\hat B_1),\qquad \hat B_l=e^{-\Delta\tau h}e^{V_ln},\qquad V_l=\sigma\lambda s_l .$$

**Why one may divide by $W$.** Tridiagonalising $K$, starting from the dot, turns the system into an open chain. The signs of the orbitals can be chosen so that no hopping is positive. Nearest-neighbour hops on an open chain carry no fermion sign, so $e^{-\Delta\tau h}$ has no negative element in the occupation basis. The factors $e^{V_ln}$ are diagonal and positive, and the empty state contributes 1 to the trace. Hence $W\ge1$ for any real $V_l$.

**Where the operators stand.** For an operator $O$, define

$$O(l)=(\hat B_{l-1}\cdots\hat B_1)^{-1}O\,(\hat B_{l-1}\cdots\hat B_1),\qquad \langle O\rangle=\frac{\operatorname{Tr}(\hat B_L\cdots\hat B_1O)}{W}.$$

An operator on slice $l$ thus acts just before $e^{V_ln}$. The $L\times L$ Green matrix is

$$G_{jk}=\begin{cases}\langle d(j)d^\dagger(k)\rangle,&j\ge k,\\ -\langle d^\dagger(k)d(j)\rangle,&j<k.\end{cases}$$

There is no overall minus sign, and the diagonal is $G_{ll}=1-\langle n(l)\rangle$.

**What is to be shown.** For two fields, written as diagonal matrices $V$ and $V'$, put $Q=e^{V'-V}-1$ and $A=1+(1-G)Q$. Then

$$G'=G+(G-1)\left(e^{V'-V}-1\right)G',\quad\text{that is,}\quad AG'=G,\tag{1}$$

$$W'/W=\det A.\tag{2}$$

For the single flip $s_l\to-s_l$, where $V'_l-V_l=-2\sigma\lambda s_l$, the ratio of weights is

$$R_\sigma=1+(1-G_{ll})\left(e^{V'_l-V_l}-1\right).\tag{3}$$

## First derivation: a block matrix in space and time

**From trace to determinant.** Let $P$ project on the dot orbital, and put $B_l=e^{-\Delta\tau K}e^{V_lP}$. The operator $\hat B_l$ acts on a Slater determinant by applying $B_l$ to each orbital. The trace over the $m$-particle sector is therefore the sum of the principal $m\times m$ minors of $B_L\cdots B_1$. Summing over $m$ gives

$$W=\det(1+B_L\cdots B_1).$$

**Unfolding the product.** Define a matrix $M$ of $L\times L$ blocks, whose nonzero blocks are

$$M_{ll}=1,\qquad M_{l+1,l}=-B_l,\qquad M_{1L}=+B_L .$$

Add $B_1$ times the first block row to the second, then $B_2$ times the new second row to the third, and so on. The result is block triangular, with unit diagonal blocks except for the last, $1+B_{L-1}\cdots B_1B_L$. Since $\det(1+XY)=\det(1+YX)$, it follows that $\det M=W$.

**Why the inverse is the Green function.** Define $\mathcal G$ like $G$, but for all orbitals. For the column $c$ of annihilators, $\hat B_l^{-1}c\,\hat B_l=B_lc$, so $c(l+1)=B_lc(l)$. Consequently

$$\mathcal G_{l+1,k}-B_l\mathcal G_{lk}=\delta_{l+1,k},\qquad \mathcal G_{1k}+B_L\mathcal G_{Lk}=\delta_{1k}.$$

The deltas are the anticommutators that arise where the ordering switches. The second relation uses cyclicity of the trace, $\langle c(L+1)O\rangle=\langle O\,c(1)\rangle$. Together the relations say $M\mathcal G=1$.

**Where $G-1$ comes from.** The field multiplies the off-diagonal part of $M$ from the right: $M=1-Ne^{\mathcal V}$, where $N$ is field independent and $\mathcal V$ has diagonal blocks $V_lP$. With $\mathcal Q=e^{\mathcal V'-\mathcal V}-1$,

$$M'=1-(1-M)(1+\mathcal Q)=M+(M-1)\mathcal Q .$$

Multiplying by $\mathcal G$ on the left, and then by $\mathcal G'$ on the right, gives

$$\mathcal GM'=1+(1-\mathcal G)\mathcal Q,\qquad \mathcal G=\left[1+(1-\mathcal G)\mathcal Q\right]\mathcal G'.$$

**How the bath drops out.** The matrix $\mathcal Q$ vanishes on bath indices. The dot–dot part of the second equation therefore closes on itself and reads $G=AG'$, which is (1).

In the first equation, the bath columns of the right side are those of the identity. With dot indices ordered first, that matrix is block triangular and has determinant $\det A$. The left side has determinant $W'/W$, which proves (2). For a single flip, $A$ differs from the identity in column $l$ alone, so $\det A=A_{ll}$. This is (3).

## Second derivation: operator insertion and Wick's theorem

**A flip is an insertion.** Change the field on slice $l$, and put $q=e^{V'_l-V_l}-1$. Because $n^2=n$,

$$e^{V'_ln}=e^{V_ln}(1+qn).$$

Taking the trace gives $R=W'/W=1+q\langle n(l)\rangle$, which is (3).

**The insertion has a definite time.** It acts after any external operator on slice $l$, at a time denoted $l^+$. Let $\mathcal T$ order fermion operators as in the definition of $G$. Then

$$RG'_{jk}=G_{jk}+q\,\langle\mathcal T\,d(j)d^\dagger(k)\,d^\dagger(l^+)d(l^+)\rangle .$$

The two contractions that connect the insertion to the external operators are

$$\langle\mathcal T\,d(l^+)d^\dagger(k)\rangle=G_{lk},\qquad \langle\mathcal T\,d(j)d^\dagger(l^+)\rangle=G_{jl}-\delta_{jl}.$$

The delta appears because, for $j=l$, the creator is the later operator, and the contraction is $-\langle n(l)\rangle=G_{ll}-1$.

**Contracting.** Wick's theorem applies because the weight is a product of exponentials of number-conserving one-body operators with nonzero trace. The four-operator average is

$$G_{jk}(1-G_{ll})+(G_{jl}-\delta_{jl})G_{lk}.$$

Its first term combines with $G_{jk}$ to give $RG_{jk}$, so

$$G'_{jk}=G_{jk}+\frac qR\,(G_{jl}-\delta_{jl})\,G_{lk}.\tag{4}$$

Setting $j=l$ and using $R+q(G_{ll}-1)=1$ gives $G'_{lk}=G_{lk}/R$. Substituting this into (4) yields (1) for a change on one slice. Since $\det A=A_{ll}=R$, equation (2) holds for that change too.

**From one slice to many.** Suppose (1) and (2) hold for $V\to V'$, with matrices $A_1,Q_1$, and for $V'\to V''$, with $A_2,Q_2$. From $A_1G'=G$,

$$A_1(1-G')=A_1-G=(1-G)(1+Q_1).$$

Therefore

$$A_1A_2=A_1+A_1(1-G')Q_2=1+(1-G)\left[(1+Q_1)(1+Q_2)-1\right].$$

The square bracket is $e^{V''-V}-1$, so $A_1A_2$ is the matrix $A$ of the combined change. It satisfies $A_1A_2G''=G$ and $\det(A_1A_2)=W''/W$. Induction over the slices proves (1) and (2) for any pair of fields.

## Consequences

**The bath enters through one function.** Let $\rho(\omega)$ be the dot spectral function of $K$, and define

$$g(\tau)=\int d\omega\,\rho(\omega)\frac{e^{-\tau\omega}}{1+e^{-\beta\omega}}.$$

At $V=0$ the Green matrix is $G^0_{jk}=g((j-k)\Delta\tau)$ for $j\ge k$, and $-g(\beta+(j-k)\Delta\tau)$ for $j<k$. Equation (1) then gives, for any field,

$$G=\left[1+(1-G^0)(e^V-1)\right]^{-1}G^0 .$$

The non-negative matrix elements found above imply $0\le\langle n(l)\rangle\le1$. Each one-slice ratio thus lies between 1 and $e^{V'_l-V_l}$, whatever the bath size. The inverse therefore survives the limit of a continuous bath at fixed $L$.

**The cost.** The Metropolis rule accepts a flip with probability $\min(1,R_\uparrow R_\downarrow)$, which requires one diagonal element per spin. An accepted flip requires the rank-one update (4), with of order $L^2$ operations. A sweep of $L$ proposals costs $O(L^3)$.

**Why the bias is second order.** The symmetric product

$$S=e^{-\Delta\tau H_1/2}e^{-\Delta\tau H_0}e^{-\Delta\tau H_1/2}$$

obeys $S(\Delta\tau)S(-\Delta\tau)=1$. Its logarithm is odd in $\Delta\tau$, so $S=e^{-\Delta\tau[H+O(\Delta\tau^2)]}$. The slice operator used above equals $e^{\Delta\tau H_1/2}Se^{-\Delta\tau H_1/2}$. Hence $Z=\operatorname{Tr}S^L$, with an error $O(\Delta\tau^2)$ at fixed $\beta$.

In the field-averaged Green function the same similarity transformation also acts on $d$ and $d^\dagger$. With $C=[H_1,d]$ and a separation of $m$ slices, it adds the first-order term

$$\frac{\Delta\tau}{2Z}\left[\operatorname{Tr}(S^{L-m}dS^mC^\dagger)-\operatorname{Tr}(S^{L-m}CS^md^\dagger)\right].$$

The two traces are complex conjugates, and all the matrices are real, so this term vanishes. The bias of the Green function is also $O(\Delta\tau^2)$ at fixed $\beta$ and $m\Delta\tau$.

**One flip in a quantum dot.** Model a GaAs dot by one level with $U$ = 1 meV, $\Gamma$ = 0.2 meV and $\varepsilon_d=-U/2$. Take a semicircular bath with an assumed half-width $D$ = 2 meV, so that for $|\omega|<D$

$$\rho(\omega)=-\frac1\pi\operatorname{Im}\frac1{\omega-\Sigma(\omega)},\qquad \Sigma(\omega)=\frac\Gamma D\left(\omega-i\sqrt{D^2-\omega^2}\right).$$

This fixes the convention $\Gamma=-\operatorname{Im}\Sigma(0)$. At $T$ = 3 K with $L$ = 8, one has $\Delta\tau U$ = 0.484 and $\lambda$ = 0.724. Starting from all $s_l=+1$ and flipping one of them, the model gives:

| Spin | $G_{ll}$ | $q$ | $R_\sigma$ |
|---|---|---|---|
| $\uparrow$ | 0.0267 | −0.765 | 0.256 |
| $\downarrow$ | 0.973 | 3.25 | 1.09 |

The flip is accepted with probability 0.278. Evaluating the weights before and after the flip from (2), with $V=0$ as reference, gives the same ratio, 0.278.

## What each route assumes

**Both routes** use a noninteracting bath, a spin-conserving $H_0$ and a field that couples to the dot occupation. Both use the equal-time convention $G_{ll}=1-\langle n(l)\rangle$. Neither uses the value of $\lambda$ or the restriction $s_l=\pm1$, so (1)–(3) hold for arbitrary real fields at any $\Delta\tau$. The condition on $\cosh\lambda$ ties the field sum to the interacting model, and $U>0$ makes $\lambda$ real.

**The block-matrix route** needs a finite one-particle matrix $K$, the action of $\hat B_l$ on Slater determinants, and nonzero weights for the initial and final fields. It does not use Wick's theorem. The reduction to $L\times L$ matrices follows from the vanishing of $\mathcal Q$ on the bath.

**The insertion route** needs $n^2=n$ and Wick's theorem for the dot operators, and it never forms a matrix with bath indices. Its induction needs a nonzero weight for every intermediate field, which $W\ge1$ supplies.

**The bias estimate** is independent of both routes. It rests on the splitting of $e^{-\beta H}$, with a finite bath, real matrices and $\Delta\tau\to0$ at fixed $\beta$.